# Why the resistivity slope follows magnetic specific heat above the Curie point: test program

```python
"""
Result under test: just above a ferromagnetic Curie point the magnetic
resistivity rho obeys  d rho/dT = B * C_mag + less singular terms,
because rho is a sum of short-range spin correlations.

Symbols: Gamma(R) = <s_0 s_R> with s = +1 or -1; S(q) its Fourier sum;
F(x) = weight of Gamma(R) in rho/rho0, with x = 2 kF R;
t = T/Tc - 1; theta = kB T / J; K = J/(kB T); C = specific heat per site;
rho0 = resistivity of completely uncorrelated spins.
Lengths in the spin simulations are in lattice spacings.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.fft import rfftn
from scipy.integrate import quad

rng = np.random.default_rng(7)

# ---------- round parameters, roughly in the regime of nickel ----------
curie_K = 630.0
spacing = 0.22e-9            # m
carriers = 0.5               # conduction electrons per atom
exchange_eV = 0.5            # coupling of a conduction electron to one spin
phonon_lambda = 0.2          # rough electron-phonon transport coupling
spin_energy_eV = 0.05        # rough energy of a short-wave spin fluctuation
K_CRIT = 0.2216546           # critical J/(kB T), simple cubic Ising model
theta_c = 1 / K_CRIT

eV, hbar, kB = const.e, const.hbar, const.k
density = carriers / spacing**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
fermi_J = (hbar * kF) ** 2 / (2 * const.m_e)
dos = 3 * carriers / (4 * fermi_J)            # per spin, per atom, per joule
rate_spin = 2 * np.pi / hbar * (exchange_eV * eV) ** 2 * dos
drude = const.m_e / (density * const.e**2)
rho0 = drude * rate_spin * 1e8                # micro-ohm cm
rate_phonon = 2 * np.pi * phonon_lambda * kB * curie_K / hbar
phonon_slope = drude * rate_phonon / curie_K * 1e8
free_path = hbar * kF / const.m_e / (rate_spin + rate_phonon)
two_kF = 2 * kF * spacing

# density of states against an explicit count of plane waves in a box
M = 40
n = np.arange(-M - 1, M + 2)
n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
count = np.sum((n2 >= (M - 0.5)**2) & (n2 < (M + 0.5)**2))
window = fermi_J * ((M + 0.5)**2 - (M - 0.5)**2) / M**2
atoms = (2 * np.pi * M / kF / spacing)**3
dos_count = count / window / atoms
assert abs(dos_count / dos - 1) < 0.02        # lattice-point counting noise


def pair_weight(x):
    """Closed form of F(x), with F(0) = 1."""
    x = np.asarray(x, float)
    y = np.where(x == 0, 1.0, x)
    f = 4 / y * (-np.cos(y) / y + 2 * np.sin(y) / y**2
                 + 2 * (np.cos(y) - 1) / y**3)
    return np.where(x == 0, 1.0, f)


# F against the average of (1 - cos angle) over scattering angles
for x in (1.0, two_kF, 2.3 * two_kF):
    direct = quad(lambda a: 0.5 * np.sin(a) * (1 - np.cos(a))
                  * np.sinc(x * np.sin(a / 2) / np.pi), 0, np.pi)[0]
    assert abs(direct - pair_weight(x)) < 1e-8

# electron phase space when a spin fluctuation takes up energy x*kB*T
x_inel = spin_energy_eV * eV / (kB * curie_K)
phase = quad(lambda e: 1 / (np.exp(e) + 1) / (1 + np.exp(-(e - x_inel))),
             -40, 40, points=[0])[0]
assert abs(phase - x_inel / np.expm1(x_inel)) < 1e-7
# detailed balance, symmetric pair of energies +x and -x, equal-time norm
inelastic = phase * np.exp(x_inel / 2) / np.cosh(x_inel / 2)
assert abs(inelastic - x_inel / np.sinh(x_inel)) < 1e-7

# ---------- planar Ising model: exact correlations above Tc ----------
mp.mp.dps = 25


def planar_correlations(temp, sizes):
    """Nearest-neighbour Gamma, then Gamma(n,n) for each n in sizes."""
    K = 1 / mp.mpf(temp)
    k = mp.sinh(2 * K)**2
    half = mp.mpf(1) / 2

    def coefficient(m):
        p = m + 1
        if p >= 0:
            return (-mp.rf(-half, p) / mp.factorial(p) * k**p
                    * mp.hyp2f1(p - half, half, p + 1, k * k))
        p = -p
        return (-mp.rf(half, p) / mp.factorial(p) * k**p
                * mp.hyp2f1(p + half, -half, p + 1, k * k))

    top = max(sizes)
    a = {m: coefficient(m) for m in range(1 - top, top)}
    modulus = 2 * mp.sinh(2 * K) / mp.cosh(2 * K)**2
    near = mp.coth(2 * K) / 2 * (1 + 2 / mp.pi * (2 * mp.tanh(2 * K)**2 - 1)
                                 * mp.ellipk(modulus**2))
    out = [near]
    for size in sizes:
        out.append(mp.det(mp.matrix(
            [[a[i - j] for j in range(size)] for i in range(size)])))
    return out


# check them by an explicit transfer matrix on a ring of 10 spins
K = 0.2
spins = 1.0 - 2 * ((np.arange(1024)[:, None] >> np.arange(10)) & 1)
row = np.exp(K / 2 * np.sum(spins * np.roll(spins, 1, axis=1), axis=1))
transfer = row[:, None] * np.exp(K * spins @ spins.T) * row
vec = np.ones(1024) / 32
for _ in range(80):
    vec = transfer @ vec
    eigen = np.linalg.norm(vec)
    vec /= eigen
strip = [np.sum(vec**2 * spins[:, 0] * spins[:, 1]),
         (vec * spins[:, 0]) @ transfer @ (vec * spins[:, 1]) / eigen,
         (vec * spins[:, 0]) @ transfer @ (transfer @ (vec * spins[:, 2]))
         / eigen**2]
exact = planar_correlations(1 / K, [1, 2])
assert all(abs(s - float(e)) < 1e-4 for s, e in zip(strip, exact))

planar_tc = 2 / mp.log(1 + mp.sqrt(2))
diag = [1, 2, 4, 8]


def planar_slopes(t):
    t = mp.mpf(t)
    up = planar_correlations(planar_tc * (1 + t * mp.mpf('1.01')), diag)
    down = planar_correlations(planar_tc * (1 + t * mp.mpf('0.99')), diag)
    return np.array([float((u - d) / (t * mp.mpf('0.02')))
                     for u, d in zip(up, down)])


slopes = [planar_slopes(t) for t in ('1e-4', '1e-5', '1e-6')]
amp_outer = (slopes[0] - slopes[1]) / np.log(10)
amp_inner = (slopes[1] - slopes[2]) / np.log(10)
# every correlation slope diverges as ln(1/t), as the specific heat does
assert np.all(amp_inner > 0)
assert np.allclose(amp_outer, amp_inner, rtol=0.01)
growth = np.log(amp_inner[4] / amp_inner[3]) / np.log(2)
assert abs(growth - 0.75) < 0.03              # lattice corrections remain

# ---------- simple cubic Ising model: Monte Carlo ----------
ENERGY, RHO, DILUTE, UMKLAPP, DAMPED, CORE, S_ZERO, S_LOW, S_CORNER = range(9)
dilute_two_kF = 1.0
umklapp_carriers = 1.5
umklapp_two_kF = 2 * (3 * np.pi**2 * umklapp_carriers) ** (1 / 3)
core_q = 0.6


def distances(L):
    d = np.minimum(np.arange(L), L - np.arange(L))
    return np.sqrt(d[:, None, None]**2 + d[None, :, None]**2
                   + d[None, None, :]**2)


def observable_weights(L):
    """Weights w(q): observable = sum_q w(q) |s_q|^2 / N^2."""
    r = distances(L)
    N = L**3
    multiplicity = np.full(L // 2 + 1, 2.0)
    multiplicity[0] = multiplicity[-1] = 1.0
    kernels = [-0.5 * (r == 1), pair_weight(two_kF * r),
               pair_weight(dilute_two_kF * r),
               pair_weight(umklapp_two_kF * r),
               pair_weight(two_kF * r) * np.exp(-r * spacing / free_path)]
    w = [rfftn(k.astype(float)).real * multiplicity for k in kernels]
    q = 2 * np.pi * np.fft.fftfreq(L)
    qz = 2 * np.pi * np.fft.rfftfreq(L)
    q_abs = np.sqrt(q[:, None, None]**2 + q[None, :, None]**2
                    + qz[None, None, :]**2)
    w.append(w[RHO] * (q_abs < core_q))
    zero, low, corner = (np.zeros_like(w[0]) for _ in range(3))
    zero[0, 0, 0] = N
    low[1, 0, 0] = low[0, 1, 0] = N / 2
    corner[L // 2, L // 2, L // 2] = N
    return np.array(w + [zero, low, corner]).reshape(9, -1)


def measure(full, weights):
    """full has shape (L, L, L, replicas)."""
    s_q = rfftn(full, axes=(0, 1, 2))
    power = (s_q.real**2 + s_q.imag**2).reshape(weights.shape[1], -1)
    return weights @ power / full.shape[0]**6


# Fourier evaluation against an explicit sum over all pairs of spins
L = 4
sample = rng.choice([-1.0, 1.0], size=(L, L, L, 1))
sites = np.array(list(np.ndindex(L, L, L)))
gap = np.abs(sites[:, None] - sites[None])
gap = np.sqrt(np.sum(np.minimum(gap, L - gap)**2, axis=2))
flat = sample.ravel()
got = measure(sample, observable_weights(L))[:, 0]
assert abs(flat @ pair_weight(two_kF * gap) @ flat / L**3 - got[RHO]) < 1e-9
assert abs(-0.5 * flat @ (gap == 1) @ flat / L**3 - got[ENERGY]) < 1e-9


def neighbour_sum(other, forward):
    total = other + np.where(forward, np.roll(other, -1, 2),
                             np.roll(other, 1, 2))
    for axis in (0, 1):
        total += np.roll(other, 1, axis)
        total += np.roll(other, -1, axis)
    return total


def simulate(L, t, steps=1500, replicas=32, burn=200, every=5):
    """Heat-bath sampling; returns array (observable, time, replica)."""
    K = K_CRIT / (1 + t)
    table = (1 / (1 + np.exp(-2 * K * np.arange(-6, 7)))).astype(np.float32)
    ix = np.arange(L)
    parity = ((ix[:, None] + ix[None, :]) % 2 == 1)[:, :, None, None]
    shape = (L, L, L // 2, replicas)
    even = np.ones(shape, np.int8)
    odd = np.ones(shape, np.int8)
    full = np.empty((L, L, L, replicas), np.float32)
    weights = observable_weights(L)
    series = []
    for step in range(burn + steps):
        p_up = table[neighbour_sum(odd, parity) + 6]
        even = np.where(rng.random(shape, dtype=np.float32) < p_up,
                        np.int8(1), np.int8(-1))
        p_up = table[neighbour_sum(even, ~parity) + 6]
        odd = np.where(rng.random(shape, dtype=np.float32) < p_up,
                       np.int8(1), np.int8(-1))
        if step >= burn and step % every == 0:
            full[:, :, 0::2] = np.where(parity, odd, even)
            full[:, :, 1::2] = np.where(parity, even, odd)
            series.append(measure(full, weights))
    return np.array(series).transpose(1, 0, 2)


def responses(series, L, t):
    """d<observable>/d theta from covariance with the energy."""
    theta = theta_c * (1 + t)
    dev = series - series.mean(axis=(1, 2), keepdims=True)
    return L**3 * np.mean(dev * dev[ENERGY], axis=(1, 2)) / theta**2


# the critical coupling is bracketed by the order of the Binder ratios
def binder(L, t):
    m2 = simulate(L, t, steps=1000)[S_ZERO] / L**3
    return 1 - np.mean(m2**2) / (3 * np.mean(m2)**2)


binder_below = [binder(4, -0.05), binder(8, -0.05)]
binder_above = [binder(4, 0.05), binder(8, 0.05)]
assert binder_below[1] > binder_below[0]
assert binder_above[1] < binder_above[0]

L = 12
t_list = [0.05, 0.08, 0.15, 0.20, 0.25, 0.50]
means, resp, c_err, b_err = [], [], [], []
for t in t_list:
    data = simulate(L, t)
    means.append(data.mean(axis=(1, 2)))
    resp.append(responses(data, L, t))
    parts = np.array([responses(data[:, :, g:g + 4], L, t)
                      for g in range(0, 32, 4)])
    c_err.append(parts[:, ENERGY].std(ddof=1) / np.sqrt(8))
    b_err.append((parts[:, RHO] / parts[:, ENERGY]).std(ddof=1) / np.sqrt(8))
means, resp = np.array(means), np.array(resp)
heat = resp[:, ENERGY]
ratio = resp[:, RHO] / heat

# covariance slopes against differences between separate runs;
# tolerance covers about four standard errors and the curvature
step_theta = theta_c * (t_list[4] - t_list[2])
difference = (means[4] - means[2]) / step_theta
assert abs(difference[ENERGY] / heat[3] - 1) < 0.12
assert abs(difference[RHO] / resp[3, RHO] - 1) < 0.12

# slope is positive and follows C far more closely than C itself varies
assert np.all(resp[:, RHO] > 0)
assert abs(np.log(ratio[0] / ratio[-1])) < 0.5 * np.log(heat[0] / heat[-1])
# cooling moves scattering weight from large q to small q
assert means[0, S_LOW] > means[-1, S_LOW]
assert means[0, S_CORNER] < means[-1, S_CORNER]
# the critical core of small q adds little to the slope
core_share = resp[0, CORE] / resp[0, RHO]
assert abs(core_share) < 0.15
# few carriers, farther from Tc: small-q scattering reverses the sign
assert resp[-1, DILUTE] < 0

xi = np.sqrt(means[:, S_ZERO] / means[:, S_LOW] - 1) / (2 * np.sin(np.pi / L))
small_box = responses(simulate(8, t_list[0]), 8, t_list[0])
to_slope = rho0 * theta_c / curie_K           # micro-ohm cm per K

print("Inputs: Tc = %.0f K, spacing = %.2f nm, carriers/atom = %.1f"
      % (curie_K, spacing * 1e9, carriers))
print("Exchange V = %.2f eV; critical J/(kB Tc) = %.7f"
      % (exchange_eV, K_CRIT))
print("Fermi wavevector = %.2f 1/nm; Fermi energy = %.2f eV"
      % (kF * 1e-9, fermi_J / eV))
print("2 kF a = %.3f; shortest G a = %.3f" % (two_kF, 2 * np.pi))
print("States per spin, atom, eV: formula %.4f, counted %.4f"
      % (dos * eV, dos_count * eV))
print("Spin scattering time = %.2f fs; rho0 = %.2f micro-ohm cm"
      % (1e15 / rate_spin, rho0))
for label, number, r2 in (("1", 6, 1), ("2", 12, 2), ("3", 8, 3), ("4", 6, 4)):
    f = float(pair_weight(two_kF * np.sqrt(r2)))
    print("Shell %s: sites %2d, F = %+.4f, sites*F = %+.3f"
          % (label, number, f, number * f))
print("Planar Ising, K=0.2: Gamma(1,0), (1,1), (2,2)")
print("  exact formula:   ", " ".join("%.6f" % float(e) for e in exact))
print("  transfer matrix: ", " ".join("%.6f" % s for s in strip))
print("Planar log amplitudes of -dGamma/dt, in units of nearest neighbour")
print("  pairs (n,n), n = 1,2,4,8:",
      " ".join("%.4f" % v for v in amp_inner[1:] / amp_inner[0]))
print("  nearest-neighbour amplitude = %.4f" % amp_inner[0])
print("  largest change over one decade of t = %.1e (relative)"
      % np.max(np.abs(amp_outer / amp_inner - 1)))
print("  growth exponent with distance = %.4f (theory 3/4)" % growth)
print("Binder ratios, L=4 and 8: t=-0.05: %.3f %.3f; t=+0.05: %.3f %.3f"
      % (*binder_below, *binder_above))
print("Cubic Ising, L=12; slope in micro-ohm cm/K; B = slope/(C/kB)")
print("  t     T(K)   C/kB  +-      slope    B        +-      xi/a  S(0)")
for i, t in enumerate(t_list):
    print("  %.2f  %.1f  %.4f %.4f  %.5f  %.5f  %.5f  %.2f  %.2f"
          % (t, curie_K * (1 + t), heat[i], c_err[i],
             resp[i, RHO] * to_slope, ratio[i] * to_slope,
             b_err[i] * to_slope, xi[i], means[i, S_ZERO]))
print("rho/rho0 at t=0.05 and 0.50: %.4f %.4f"
      % (means[0, RHO], means[-1, RHO]))
print("t=0.20, C/kB: covariance %.4f, difference %.4f"
      % (heat[3], difference[ENERGY]))
print("t=0.20, slope: covariance %.5f, difference %.5f micro-ohm cm/K"
      % (resp[3, RHO] * to_slope, difference[RHO] * to_slope))
print("In this box, from t=0.50 to 0.05: C grows x%.2f, slope x%.2f, B x%.2f, S(0) x%.1f"
      % (heat[0] / heat[-1], resp[0, RHO] / resp[-1, RHO],
         ratio[0] / ratio[-1], means[0, S_ZERO] / means[-1, S_ZERO]))
print("S at smallest q (0.52/a), t=0.05 and 0.50: %.3f %.3f"
      % (means[0, S_LOW], means[-1, S_LOW]))
print("S at zone corner, t=0.05 and 0.50: %.3f %.3f"
      % (means[0, S_CORNER], means[-1, S_CORNER]))
print("Share of slope from q a < %.1f at t=0.05, on the coarse q grid of this box: %+.4f" % (core_q, core_share))
print("Dilute carriers, 2 kF a = %.1f: d(rho/rho0)/d(theta), only the sign is reliable" % dilute_two_kF)
print("  t=0.05: %+.4f; t=0.50: %+.4f" % (resp[0, DILUTE], resp[-1, DILUTE]))
print("2 kF a = %.2f, above G a: same slope at t=0.05: %+.4f; 0.50: %+.4f"
      % (umklapp_two_kF, resp[0, UMKLAPP], resp[-1, UMKLAPP]))
print("  main case for comparison: t=0.05: %+.4f; 0.50: %+.4f"
      % (resp[0, RHO], resp[-1, RHO]))
print("Neglected: phonon slope = %.4f micro-ohm cm/K (lambda = %.1f)"
      % (phonon_slope, phonon_lambda))
print("Neglected: mean free path = %.2f nm; slope at t=0.05 changes x%.3f"
      % (free_path * 1e9, resp[0, DAMPED] / resp[0, RHO]))
print("Neglected: spin energy %.0f meV = %.2f kB Tc; rate changes x%.3f"
      % (spin_energy_eV * 1e3, x_inel, inelastic))
print("Neglected: kB Tc / Fermi energy = %.4f; V * states = %.3f"
      % (kB * curie_K / fermi_J, exchange_eV * eV * dos))
print("Box size, t=0.05: C/kB L=8 %.4f, L=12 %.4f; B L=8 %.5f, L=12 %.5f"
      % (small_box[ENERGY], heat[0],
         small_box[RHO] / small_box[ENERGY] * to_slope, ratio[0] * to_slope))
print("finished without a failed check")
```

Output:

```
Inputs: Tc = 630 K, spacing = 0.22 nm, carriers/atom = 0.5
Exchange V = 0.50 eV; critical J/(kB Tc) = 0.2216546
Fermi wavevector = 11.16 1/nm; Fermi energy = 4.75 eV
2 kF a = 4.911; shortest G a = 6.283
States per spin, atom, eV: formula 0.0790, counted 0.0795
Spin scattering time = 5.30 fs; rho0 = 14.25 micro-ohm cm
Shell 1: sites  6, F = -0.1100, sites*F = -0.660
Shell 2: sites 12, F = -0.0515, sites*F = -0.618
Shell 3: sites  8, F = +0.0414, sites*F = +0.331
Shell 4: sites  6, F = +0.0333, sites*F = +0.200
Planar Ising, K=0.2: Gamma(1,0), (1,1), (2,2)
  exact formula:    0.214114 0.084662 0.010726
  transfer matrix:  0.214118 0.084666 0.010736
Planar log amplitudes of -dGamma/dt, in units of nearest neighbour
  pairs (n,n), n = 1,2,4,8: 1.4142 2.4008 4.0488 6.8142
  nearest-neighbour amplitude = 0.5611
  largest change over one decade of t = 1.6e-04 (relative)
  growth exponent with distance = 0.7511 (theory 3/4)
Binder ratios, L=4 and 8: t=-0.05: 0.558 0.625; t=+0.05: 0.421 0.273
Cubic Ising, L=12; slope in micro-ohm cm/K; B = slope/(C/kB)
  t     T(K)   C/kB  +-      slope    B        +-      xi/a  S(0)
  0.05  661.5  0.4812 0.0092  0.01690  0.03513  0.00011  3.18  44.42
  0.08  680.4  0.3447 0.0048  0.01193  0.03460  0.00011  2.41  26.94
  0.15  724.5  0.2365 0.0031  0.00803  0.03394  0.00009  1.69  13.62
  0.20  756.0  0.1924 0.0021  0.00649  0.03374  0.00013  1.37  9.90
  0.25  787.5  0.1615 0.0029  0.00538  0.03329  0.00016  1.23  7.94
  0.50  945.0  0.0905 0.0014  0.00286  0.03157  0.00026  0.81  4.18
rho/rho0 at t=0.05 and 0.50: 0.7488 0.8695
t=0.20, C/kB: covariance 0.1924, difference 0.1918
t=0.20, slope: covariance 0.00649, difference 0.00646 micro-ohm cm/K
In this box, from t=0.50 to 0.05: C grows x5.31, slope x5.91, B x1.11, S(0) x10.6
S at smallest q (0.52/a), t=0.05 and 0.50: 11.958 3.548
S at zone corner, t=0.05 and 0.50: 0.365 0.488
Share of slope from q a < 0.6 at t=0.05, on the coarse q grid of this box: -0.0129
Dilute carriers, 2 kF a = 1.0: d(rho/rho0)/d(theta), only the sign is reliable
  t=0.05: -1.3717; t=0.50: -0.6852
2 kF a = 7.08, above G a: same slope at t=0.05: -0.0396; 0.50: +0.0001
  main case for comparison: t=0.05: +0.1656; 0.50: +0.0280
Neglected: phonon slope = 0.0124 micro-ohm cm/K (lambda = 0.2)
Neglected: mean free path = 4.42 nm; slope at t=0.05 changes x0.945
Neglected: spin energy 50 meV = 0.92 kB Tc; rate changes x0.871
Neglected: kB Tc / Fermi energy = 0.0114; V * states = 0.040
Box size, t=0.05: C/kB L=8 0.6303, L=12 0.4812; B L=8 0.03068, L=12 0.03513
finished without a failed check
```
